**Minimum nitride-to-oxide selectivity for a lateral recess**

The program tests the result $S_{min}=(1+f)L/d$, where $L$ is the nitride length to clear, $f$ the overetch fraction, $d$ the allowed oxide loss per face and $S$ the ratio of nitride to oxide etch rates. It counts the time for which each oxide position is uncovered and finds the minimum selectivity by a root search. It asserts agreement with the formula at two nitride rates, with and without an etch stop. It also asserts the linear loss profile and its average, and compares the closed form for an isotropic oxide front with an envelope of growing discs at selectivities of 240 and 3. For a nitride etch slowed by diffusion, it solves a discretized diffusion problem at each recess depth, integrates the clearing time and asserts the correction factor $1+L/(2\lambda)$, where $\lambda$ is the diffusion coefficient divided by the surface rate constant. For $L=200$ nm, $f=0.20$ and $d=1$ nm the output gives a minimum selectivity of 240, which rises to 264 for $\lambda=1000$ nm when the reactant concentration at the recess mouth is held fixed and the selectivity refers to that concentration.

## Numerical verification

```python
"""Minimum nitride-to-oxide selectivity for a lateral nitride recess.

Result under test: S_min = (1 + f) L / d, where
  L = nitride length to clear (nm), f = overetch fraction of clearing time,
  d = allowed oxide loss, as depth from the nearest original exposed face (nm),
  S = nitride etch rate / oxide etch rate.
Extension: reactant diffusion slows the nitride front with length scale lam,
and the required selectivity, taken at the fixed reactant concentration of the
recess mouth, grows by the factor 1 + L/(2 lam).
"""
import numpy as np
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq

L = 200.0
f = 0.20
d = 1.0
nitride_rate = 5.0
lam = 1000.0


def exposure_losses(selectivity, rate, has_stop=True, steps=2400):
    """Count the time each oxide position is uncovered; return its loss."""
    total_time = (1 + f) * L / rate
    dt = total_time / steps
    times = (np.arange(steps) + 0.5) * dt
    front = rate * times
    if has_stop:
        front = np.minimum(front, L)
    positions = np.linspace(0.0, L, 201)
    uncovered = front[:, None] >= positions[None, :]
    loss = (rate / selectivity) * dt * uncovered.sum(axis=0)
    return positions, loss


def searched_minimum(rate, has_stop):
    def excess(selectivity):
        return exposure_losses(selectivity, rate, has_stop)[1].max() - d
    return brentq(excess, 10.0, 5000.0, xtol=1e-9)


def envelope_depth(x, selectivity):
    """Deepest point reached at x by discs started as the face is uncovered."""
    source = np.linspace(0.0, L, 400001)
    radius = ((1 + f) * L - source) / selectivity
    square = radius**2 - (x - source)**2
    return np.sqrt(square.max())


def diffusion_limited_rate(recess, cells=12):
    """Solve steady diffusion with reaction at the front, then get the rate."""
    h = recess / cells
    matrix = np.zeros((cells + 1, cells + 1))
    source = np.zeros(cells + 1)
    matrix[0, 0] = 1.0
    source[0] = 1.0
    for i in range(1, cells):
        matrix[i, i - 1:i + 2] = [1.0, -2.0, 1.0]
    # Diffusive supply to the front equals first-order consumption there.
    matrix[cells, cells - 1] = -lam
    matrix[cells, cells] = lam + h
    concentration = np.linalg.solve(matrix, source)
    return nitride_rate * concentration[-1]


# Minimum selectivity: root search on exposure counts against the formula.
S_min = (1 + f) * L / d
searched = {}
for rate in (nitride_rate, 17.0):
    for has_stop in (True, False):
        value = searched_minimum(rate, has_stop)
        searched[(rate, has_stop)] = value
        assert abs(value - S_min) < 1e-5

# Loss profile and its average for a coated trench wall, where the oxide is
# attacked only through the recess.
x, loss = exposure_losses(S_min, nitride_rate)
assert np.allclose(loss, ((1 + f) * L - x) / S_min, atol=1e-9)
mean_loss = trapezoid(loss, x) / L
assert abs(mean_loss - (0.5 + f) * L / S_min) < 1e-9
loss_200 = exposure_losses(200.0, nitride_rate)[1].max()
assert loss_200 > d

# Isotropic oxide front: disc envelope against the closed form.
for selectivity, points in ((S_min, (1.0, 100.0, 200.0)),
                            (3.0, (90.0, 130.0, 180.0))):
    for point in points:
        closed = ((1 + f) * L - point) / np.sqrt(selectivity**2 - 1)
        assert abs(envelope_depth(point, selectivity) - closed) < 1e-5
edge_loss = envelope_depth(d, S_min)
assert edge_loss < d

# Diffusion-slowed nitride: integrate the discretized front speed.
clear_slow = quad(lambda s: 1 / diffusion_limited_rate(s), 0.0, L)[0]
total_slow = (1 + f) * clear_slow
S_slow = nitride_rate * total_slow / d
assert abs(S_slow - S_min * (1 + L / (2 * lam))) < 1e-6
loss_slow = nitride_rate / S_min * total_slow
end_rate = diffusion_limited_rate(L)
assert abs(end_rate - nitride_rate / (1 + L / lam)) < 1e-9

clear_time = L / nitride_rate
total_time = (1 + f) * clear_time
print(f"nitride length to clear: {L:.0f} nm")
print(f"overetch fraction: {100*f:.0f} percent")
print(f"allowed oxide loss per face: {d:.1f} nm")
print(f"nitride etch rate: {nitride_rate:.1f} nm/min")
print(f"clearing time: {clear_time:.1f} min")
print(f"total etch time: {total_time:.1f} min")
print(f"minimum selectivity, formula: {S_min:.1f} (no unit)")
print(f"minimum selectivity, root search: "
      f"{searched[(nitride_rate, True)]:.4f} (no unit)")
print(f"same search without a stop: "
      f"{searched[(nitride_rate, False)]:.4f} (no unit)")
print(f"recess without a stop: {nitride_rate*total_time:.1f} nm")
print(f"largest allowed oxide rate: {d/total_time:.5f} nm/min")
print(f"minimum selectivity without overetch: {L/d:.1f} (no unit)")
print(f"largest loss at selectivity 200: {loss_200:.3f} nm")
print(f"oxide loss at mouth, S_min, wall coated: {loss[0]:.4f} nm")
print(f"oxide loss at 100 nm depth, S_min: {loss[100]:.4f} nm")
print(f"oxide loss at inner end, S_min: {loss[-1]:.4f} nm")
print(f"average loss on recess face, S_min, wall coated: {mean_loss:.4f} nm")
print(f"thinning at mouth from two faces, wall coated: {2*loss[0]:.3f} nm")
print(f"minimum selectivity if two faces share the limit, wall coated: "
      f"{2*S_min:.1f} (no unit)")
print(f"envelope loss at surviving outer edge: {edge_loss:.5f} nm")
print(f"diffusion length scale lam: {lam:.0f} nm")
print(f"slowed nitride rate at full depth: {end_rate:.4f} nm/min")
print(f"slowed clearing time: {clear_slow:.2f} min")
print(f"slowed total time: {total_slow:.2f} min")
print(f"required selectivity at mouth concentration, slowed: {S_slow:.2f} (no unit)")
print(f"trench-wall loss if S stays at S_min, slowed: {loss_slow:.3f} nm")
print("no test failed")
```

Running it gives:

```
nitride length to clear: 200 nm
overetch fraction: 20 percent
allowed oxide loss per face: 1.0 nm
nitride etch rate: 5.0 nm/min
clearing time: 40.0 min
total etch time: 48.0 min
minimum selectivity, formula: 240.0 (no unit)
minimum selectivity, root search: 240.0000 (no unit)
same search without a stop: 240.0000 (no unit)
recess without a stop: 240.0 nm
largest allowed oxide rate: 0.02083 nm/min
minimum selectivity without overetch: 200.0 (no unit)
largest loss at selectivity 200: 1.200 nm
oxide loss at mouth, S_min, wall coated: 1.0000 nm
oxide loss at 100 nm depth, S_min: 0.5833 nm
oxide loss at inner end, S_min: 0.1667 nm
average loss on recess face, S_min, wall coated: 0.5833 nm
thinning at mouth from two faces, wall coated: 2.000 nm
minimum selectivity if two faces share the limit, wall coated: 480.0 (no unit)
envelope loss at surviving outer edge: 0.99584 nm
diffusion length scale lam: 1000 nm
slowed nitride rate at full depth: 4.1667 nm/min
slowed clearing time: 44.00 min
slowed total time: 52.80 min
required selectivity at mouth concentration, slowed: 264.00 (no unit)
trench-wall loss if S stays at S_min, slowed: 1.100 nm
no test failed
```
